**Numerical tests of the Daleckii-Krein formula and the thermal density response**

The program tests that the derivative of $f(H+\lambda V)$ at $\lambda=0$ is $U(F\circ U^\dagger VU)U^\dagger$, where $U$ diagonalizes the Hermitian matrix $H$ and $F$ contains the divided differences of $f$, with $f'$ at equal energies. For a complex matrix with two double levels, it asserts agreement with finite differences of a Fermi function built from matrix exponentials, with the product rule for a fifth power, and with finite differences of $x|x|$. The density response $\chi_{rs}=\partial n_r/\partial v_s$, with $n_r$ the density and $v_s$ the potential on a site, is asserted to match second differences of the grand potential, which use eigenvalues only. The response at fixed mean electron number is compared with densities obtained after solving for the chemical potential. For a four-site ring with hopping 0.1 hartree and $kT=0.01$ hartree, the output gives a staggered response of −27.5 electrons per hartree, of which −25 comes from the degenerate pair at the chemical potential. Further output shows the smooth approach to $f'$ as the pair's splitting closes, the growth of the response on cooling, and the departure from linearity when the potential is comparable with $kT$.

## Program and output

```python
"""
Result under test (Daleckii-Krein): for Hermitian H = U diag(e) U^dagger,
  d f(H + t V)/dt at t=0  =  U ( F o (U^dagger V U) ) U^dagger,
  F_ij = (f(e_i)-f(e_j))/(e_i-e_j), or f'(e_i) when e_i = e_j,
where o is the elementwise product. With f the Fermi function it gives the
static density response chi_rs = d n_r / d v_s of independent electrons.
Symbols: mu chemical potential, kT temperature times Boltzmann constant,
n_r density on site r (both spins), v_s potential on site s,
Omega grand potential. Energies of the ring example are in hartree.
"""
import numpy as np
import mpmath as mp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit
from scipy.constants import physical_constants


def slope(func, h):
    """Fourth-order central difference of func at zero."""
    return (8*(func(h) - func(-h)) - (func(2*h) - func(-2*h))) / (12*h)


def matrix_function(f, H):
    e, U = np.linalg.eigh(H)
    return (U * f(e)) @ U.conj().T


def divided_differences(f, fprime, levels):
    """Literal two-case definition, for exactly known levels."""
    gap = levels[:, None] - levels[None, :]
    same = gap == 0
    quotient = (f(levels)[:, None] - f(levels)[None, :]) / np.where(same, 1, gap)
    return np.where(same, fprime(levels)[:, None], quotient)


def fermi_dd(a, b, mu, kT):
    """Cancellation-free divided difference of the Fermi function."""
    y = (np.asarray(a) - np.asarray(b)) / (2*kT)
    safe = np.where(y == 0, 1.0, y)
    sinhc = np.where(y == 0, 1.0, np.sinh(safe)/safe)
    return -sinhc / (4*kT*np.cosh((a - mu)/(2*kT))*np.cosh((b - mu)/(2*kT)))


def density(H, mu, kT):
    return 2*np.diag(matrix_function(lambda e: expit(-(e - mu)/kT), H)).real


def response(H, mu, kT, keep_equal=True):
    e, U = np.linalg.eigh(H)
    F = fermi_dd(e[:, None], e[None, :], mu, kT)
    if not keep_equal:
        F = np.where(abs(e[:, None] - e[None, :]) < 1e-9, 0, F)
    return 2*np.einsum('ij,ri,rj,si,sj->rs', F, U, U.conj(), U.conj(), U).real


def fixed_number(chi):
    c = chi.sum(axis=1)
    return chi - np.outer(c, c)/c.sum()


def solve_mu(H, number, kT):
    return brentq(lambda m: density(H, m, kT).sum() - number,
                  -5, 5, xtol=1e-15, rtol=1e-14)


def omega(H, mu, kT):
    return -2*kT*np.logaddexp(0, -(np.linalg.eigvalsh(H) - mu)/kT).sum()


def omega_hessian(H, mu, kT):
    """Second differences of Omega: uses eigenvalues only."""
    size, h = len(H), 2e-3*kT
    site = np.eye(size)
    out = np.zeros((size, size))
    for r in range(size):
        for s in range(size):
            for p in (1, -1):
                for q in (1, -1):
                    shifted = H + np.diag(h*(p*site[r] + q*site[s]))
                    out[r, s] += p*q*omega(shifted, mu, kT)/(4*h*h)
    return out


# ---------- theorem on a complex Hermitian matrix with degenerate levels
rng = np.random.default_rng(7)


def random_hermitian(size):
    A = rng.normal(size=(size, size)) + 1j*rng.normal(size=(size, size))
    return (A + A.conj().T)/2


levels = np.array([-1.0, 0.0, 0.0, 1.2, 1.2])
Q = np.linalg.eigh(random_hermitian(5))[1]
H = (Q*levels) @ Q.conj().T
H = (H + H.conj().T)/2
V = random_hermitian(5)
mu_g, kT_g = 0.2, 0.5
one = np.eye(5)


def theorem(f, fprime):
    F = divided_differences(f, fprime, levels)
    return Q @ (F*(Q.conj().T @ V @ Q)) @ Q.conj().T


def fermi(e):
    return expit(-(e - mu_g)/kT_g)


def fermi_prime(e):
    return -fermi(e)*(1 - fermi(e))/kT_g


fermi_slope = slope(lambda t: np.linalg.inv(
    one + expm((H + t*V - mu_g*one)/kT_g)), 1e-3)
err_fermi = abs(fermi_slope - theorem(fermi, fermi_prime)).max()
assert err_fermi < 1e-7

power_slope = sum(np.linalg.matrix_power(H, k) @ V @
                  np.linalg.matrix_power(H, 4 - k) for k in range(5))
err_power = abs(power_slope - theorem(lambda x: x**5, lambda x: 5*x**4)).max()
assert err_power < 1e-11

# x|x| has one continuous derivative only; difference error is of order h
rough = theorem(lambda x: x*abs(x), lambda x: 2*abs(x))
err_rough = [abs(slope(lambda t: matrix_function(
    lambda x: x*abs(x), H + t*V), h) - rough).max() for h in (1e-4, 1e-5)]
assert err_rough[1] < 1e-3 and err_rough[1] < 0.2*err_rough[0]

# trace rule: d Tr g(H) = Tr g'(H) V, here with g = exp
trace_slope = slope(lambda t: np.trace(expm(H + t*V)).real, 1e-3)
assert abs(trace_slope - np.trace(expm(H) @ V).real) < 1e-7

# Frobenius-norm bound with max|f'| = 1/(4 kT), and its sharpness
ratios = []
for _ in range(200):
    A, B = random_hermitian(4), random_hermitian(4)
    change = matrix_function(fermi, A) - matrix_function(fermi, B)
    ratios.append(np.linalg.norm(change)/np.linalg.norm(A - B)*4*kT_g)
assert max(ratios) <= 1
small = 1e-3*V
sharp = np.linalg.norm(matrix_function(fermi, mu_g*one + small)
                       - 0.5*one)/np.linalg.norm(small)*4*kT_g
assert 0.999 < sharp <= 1 + 1e-10

# ---------- density response of the same matrix
chi_g = response(H, mu_g, kT_g)
err_omega = abs(chi_g - omega_hessian(H, mu_g, kT_g)).max()
assert err_omega < 2e-5*abs(chi_g).max()
assert np.linalg.eigvalsh(chi_g).max() < 0
dn_dmu = slope(lambda m: density(H, mu_g + m, kT_g), 1e-3)
assert abs(chi_g.sum(axis=1) + dn_dmu).max() < 1e-8
v_g = rng.normal(size=5)
N_g = density(H, mu_g, kT_g).sum()


def density_fixed_N(t):
    Ht = H + t*np.diag(v_g)
    return density(Ht, solve_mu(Ht, N_g, kT_g), kT_g)


err_fixed = abs(slope(density_fixed_N, 1e-3) - fixed_number(chi_g) @ v_g).max()
assert err_fixed < 1e-7

# ---------- four-site ring
t, kT, mu = 0.1, 0.01, 0.0
kelvin = physical_constants['hartree-kelvin relationship'][0]
hartree_eV = physical_constants['Hartree energy in eV'][0]
stagger = np.array([1.0, -1.0, 1.0, -1.0])


def ring(s=0.0):
    """Alternating hoppings t+s/2, t-s/2: levels +-2t and +-s."""
    M = np.zeros((4, 4))
    for i in range(4):
        j = (i + 1) % 4
        M[i, j] = M[j, i] = -(t + (s/2 if i % 2 == 0 else -s/2))
    return M


def stag(chi):
    return stagger @ chi @ stagger/4


def stag_difference(M, temp):
    return slope(lambda d: density(M + d*np.diag(stagger), mu, temp)[0],
                 0.01*temp)


R = ring()
ring_levels = np.linalg.eigvalsh(R)
assert np.allclose(ring_levels, [-2*t, 0, 0, 2*t], atol=1e-13)
chi = response(R, mu, kT)
assert abs(chi - omega_hessian(R, mu, kT)).max() < 2e-5*abs(chi).max()
chi_q = [sum(chi[0, s]*np.cos(q*s) for s in range(4))
         for q in (0, np.pi/2, np.pi)]
f_top = expit(-2*t/kT)
closed_q = [-1/(4*kT) - f_top*(1 - f_top)/kT, -np.tanh(t/kT)/(2*t),
            -1/(4*kT) - np.tanh(t/kT)/(4*t)]
assert np.allclose(chi_q, closed_q, rtol=1e-10)
assert abs(stag_difference(R, kT)/closed_q[2] - 1) < 1e-6
chi_N = fixed_number(chi)
without = stag(response(R, mu, kT, keep_equal=False))
assert abs(without + np.tanh(t/kT)/(4*t)) < 1e-9
assert abs(without/stag_difference(R, kT)) < 0.1

print("GENERAL TESTS (dimensionless 5x5 matrix, two double levels)")
print(f"largest error, Fermi function derivative: {err_fermi:.1e}")
print(f"largest error, fifth power derivative: {err_power:.1e}")
print(f"largest error, x|x|, step 1e-4 and 1e-5: "
      f"{err_rough[0]:.1e}, {err_rough[1]:.1e}")
print(f"largest error, chi against Omega differences: {err_omega:.1e}")
print(f"largest error, fixed-N response: {err_fixed:.1e}")
print("FOUR-SITE RING")
print(f"hopping t = {t:.3f} hartree, mu = {mu:.1f} hartree")
print(f"kT = {kT:.3f} hartree, T = {kT*kelvin:.1f} K")
print("levels (hartree):", " ".join(f"{e + 0.0:.4f}" for e in
                                     np.round(ring_levels, 12) + 0.0))
print(f"mean electron number = {density(R, mu, kT).sum():.6f}")
print(f"f'(0) = {fermi_dd(0., 0., mu, kT):.6f} per hartree")
print(f"f'(2t) = {fermi_dd(2*t, 2*t, mu, kT):.4e} per hartree")
print(f"F(0,2t) = {fermi_dd(0., 2*t, mu, kT):.6f} per hartree")
print(f"F(-2t,2t) = {fermi_dd(-2*t, 2*t, mu, kT):.6f} per hartree")
for name, value in zip(("0", "pi/2", "pi"), chi_q):
    print(f"chi(q={name}) = {value:.6f} electrons/hartree")
print(f"chi(q=pi) = {chi_q[2]/hartree_eV:.5f} electrons/eV")
print(f"chi(q=pi) without equal-energy terms = {without:.6f} electrons/hartree")
print("chi_0s, fixed mu, s=0..3 (electrons/hartree):",
      " ".join(f"{x:.5f}" for x in chi[0]))
print("chi_0s, fixed N, s=0..3 (electrons/hartree):",
      " ".join(f"{x:.5f}" for x in chi_N[0]))

# potential on one site at fixed N
v0 = 0.001
local = np.array([v0, 0, 0, 0])
R_local = R + np.diag(local)
mu_linear = (chi @ local).sum()/chi.sum()
mu_full = solve_mu(R_local, 4.0, kT)
dn_linear = chi_N @ local
dn_full = density(R_local, mu_full, kT) - 1
assert abs(mu_full/mu_linear - 1) < 1e-2
assert abs(dn_full - dn_linear).max() < 1e-2*abs(dn_linear).max()
print(f"ONE-SITE POTENTIAL v_0 = {v0:.3f} hartree, N = 4")
print(f"mu shift: linear {mu_linear:.7f}, full {mu_full:.7f} hartree")
print("density change, linear (electrons):",
      " ".join(f"{x:.6f}" for x in dn_linear))
print("density change, full (electrons):",
      " ".join(f"{x:.6f}" for x in dn_full))

print("SPLIT PAIR +-s: F(s,-s) and staggered response (per hartree)")
for s in (0.05, 0.02, 0.01, 0.001, 0.0):
    value = stag(response(ring(s), mu, kT))
    pair = float(fermi_dd(s, -s, mu, kT))
    assert abs(value/stag_difference(ring(s), kT) - 1) < 1e-6
    assert abs(value - pair + np.tanh(t/kT)/(4*t)) < 1e-8
    print(f"s = {s:.3f} hartree: F = {pair:.5f}, response = {value:.5f}")

print("TEMPERATURE: staggered response of the uniform ring")
for temp in (0.02, 0.01, 0.005):
    value = stag(response(R, mu, temp))
    assert abs(value/stag_difference(R, temp) - 1) < 1e-6
    print(f"kT = {temp:.3f} hartree: {value:.5f} electrons/hartree")

print("LINEARITY: density change on a raised site (electrons)")
for d in (0.001, 0.01, 0.03):
    full = density(R + d*np.diag(stagger), mu, kT)[0] - 1
    E = np.hypot(2*t, d)
    closed = -np.tanh(d/(2*kT))/2 - d*np.tanh(E/(2*kT))/(2*E)
    assert abs(full - closed) < 1e-12
    print(f"v = {d:.3f} hartree: linear {chi_q[2]*d:.6f}, full {full:.6f}")

# near-degenerate correction f''' delta^2 / 24
mid, delta = 0.004, 0.001
g = expit(-mid/kT)*(1 - expit(-mid/kT))
f3 = -g*(1 - 6*g)/kT**3
actual = float(fermi_dd(mid + delta/2, mid - delta/2, mu, kT)
               - fermi_dd(mid, mid, mu, kT))
predicted = f3*delta**2/24
assert abs(actual/predicted - 1) < 1e-2
print(f"NEAR DEGENERACY: midpoint {mid:.3f}, splitting {delta:.3f} hartree")
print(f"F - f' = {actual:.6f}, f''' term = {predicted:.6f} per hartree")

# cancellation in the plain quotient, judged with 50-digit arithmetic
mp.mp.dps = 50
worst_plain = worst_stable = 0.0
tiny = 1e-13
for a in np.linspace(0.001, 0.02, 50):
    b = a + tiny
    fa, fb = [1/(mp.exp(mp.mpf(float(x))/mp.mpf(kT)) + 1) for x in (a, b)]
    reference = (fa - fb)/(mp.mpf(float(a)) - mp.mpf(float(b)))
    plain = float((expit(-a/kT) - expit(-b/kT))/(a - b))
    stable = float(fermi_dd(a, b, mu, kT))
    worst_plain = max(worst_plain, float(abs(plain/reference - 1)))
    worst_stable = max(worst_stable, float(abs(stable/reference - 1)))
assert worst_plain > 1e-7 and worst_stable < 1e-12
print(f"splitting {tiny:.0e} hartree, worst relative error: "
      f"quotient {worst_plain:.1e}, sinh form {worst_stable:.1e}")
print("all tests passed")
```

Running it gives:

```
GENERAL TESTS (dimensionless 5x5 matrix, two double levels)
largest error, Fermi function derivative: 4.0e-12
largest error, fifth power derivative: 5.8e-15
largest error, x|x|, step 1e-4 and 1e-5: 2.8e-05, 2.8e-06
largest error, chi against Omega differences: 3.2e-07
largest error, fixed-N response: 6.8e-13
FOUR-SITE RING
hopping t = 0.100 hartree, mu = 0.0 hartree
kT = 0.010 hartree, T = 3157.8 K
levels (hartree): -0.2000 0.0000 0.0000 0.2000
mean electron number = 4.000000
f'(0) = -25.000000 per hartree
f'(2t) = -2.0612e-07 per hartree
F(0,2t) = -2.500000 per hartree
F(-2t,2t) = -2.500000 per hartree
chi(q=0) = -25.000000 electrons/hartree
chi(q=pi/2) = -5.000000 electrons/hartree
chi(q=pi) = -27.500000 electrons/hartree
chi(q=pi) = -1.01061 electrons/eV
chi(q=pi) without equal-energy terms = -2.500000 electrons/hartree
chi_0s, fixed mu, s=0..3 (electrons/hartree): -15.62500 0.62500 -10.62500 0.62500
chi_0s, fixed N, s=0..3 (electrons/hartree): -9.37500 6.87500 -4.37500 6.87500
ONE-SITE POTENTIAL v_0 = 0.001 hartree, N = 4
mu shift: linear 0.0002500, full 0.0002500 hartree
density change, linear (electrons): -0.009375 0.006875 -0.004375 0.006875
density change, full (electrons): -0.009375 0.006875 -0.004375 0.006875
SPLIT PAIR +-s: F(s,-s) and staggered response (per hartree)
s = 0.050 hartree: F = -9.86614, response = -12.36614
s = 0.020 hartree: F = -19.03985, response = -21.53985
s = 0.010 hartree: F = -23.10586, response = -25.60586
s = 0.001 hartree: F = -24.97919, response = -27.47919
s = 0.000 hartree: F = -25.00000, response = -27.50000
TEMPERATURE: staggered response of the uniform ring
kT = 0.020 hartree: -14.99977 electrons/hartree
kT = 0.010 hartree: -27.50000 electrons/hartree
kT = 0.005 hartree: -52.50000 electrons/hartree
LINEARITY: density change on a raised site (electrons)
v = 0.001 hartree: linear -0.027500, full -0.027479
v = 0.010 hartree: linear -0.275000, full -0.256027
v = 0.030 hartree: linear -0.825000, full -0.526744
NEAR DEGENERACY: midpoint 0.004, splitting 0.001 hartree
F - f' = 0.004420, f''' term = 0.004420 per hartree
splitting 1e-13 hartree, worst relative error: quotient 3.2e-05, sinh form 2.7e-16
all tests passed
```
